**High-field magnetotransport on closed orbits: direct solution against limiting laws**

For closed orbits with B along z, the program tests the leading power of B in every conductivity component, and the saturation or B² growth of the diagonal transverse resistivity. Here n_e and n_h are the electron and hole densities, C is the collision operator, and M is the coefficient of B⁻² in the transverse conductivity after E_z is eliminated. It solves the Boltzmann equation on a two-sheet model surface and asserts that all fitted powers agree with the predicted ones within 0.02, and all conductivity coefficients within 2%. Further assertions cover the finite-field identity, the positivity of M, the limiting resistivities, the saturation of ρ_zz, the crossover formula at 1% imbalance and grid convergence. A separate integration of trajectories in k space, with a constant collision time, differs from the orbit grid by 3 × 10⁻⁷ of the largest conductivity element. The output shows ρ_xx rising from 5.47 to 21.8 µΩ cm between 10 and 20 T for equal volumes, but only from 0.738 to 0.813 µΩ cm when the hole volume is 20% smaller. It also gives rough sizes for neglected effects, including a magnetic-breakdown probability of 0.06 at 10 T for an assumed gap of 0.1 eV and an orbit that meets the zone plane at 45°.

## Numerical verification

```python
"""High-field magnetotransport on closed orbits, B along z, carriers of charge -e.

Result under test:
  sigma_xx, sigma_yy ~ B^-2; sigma_xz, sigma_yz ~ B^-1; sigma_zz ~ B^0;
  sigma_xy = -e(n_e-n_h)/B + O(B^-2).
Diagonal transverse resistivity saturates if n_e != n_h and grows as B^2
if n_e = n_h. The limiting coefficients are tested as well.

Symbols: k wavevector, v velocity, w Fermi-surface quadrature weight,
C collision operator, n_e and n_h electron and hole densities,
M coefficient of B^-2 in the transverse conductivity after E_z is eliminated.
The direct side solves the Boltzmann equation on a surface grid. A separate
trajectory integration checks that grid, and a spherical quadrature gives volumes.
All internal quantities are SI. The two sheets are a model, not a band calculation.
"""
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_B

ELECTRON = dict(sign=1, a=1.4, b=0.8, cx=0.25, cy=0.10, cz=0.15,
                f=0.15, g=0.20, sx=0.30, sy=0.20)
HOLE = dict(sign=-1, a=0.8, b=1.2, cx=0.15, cy=0.30, cz=0.20,
            f=0.20, g=0.30, sx=-0.20, sy=-0.25)
K_ELECTRON = 8.0e9       # wavevector scale of the electron sheet, 1/m
TAU = 10e-12             # mean time between collisions, s
Q_SCATTER = 6.0e9        # width of small-angle scattering, 1/m
TEMPERATURE = 4.2        # K
LATTICE = 0.315e-9       # rough bcc lattice constant, m
GAP = 0.1 * e            # rough gap for magnetic breakdown, J
RHO_ROOM = 5e-8          # rough room-temperature resistivity, ohm m
SAMPLE = 1e-3            # sample thickness, m


def reduced_energy(s, x, y, z):
    return (x**2 + s['a']*y**2 + s['b']*z**2 + s['cx']*x**4
            + s['cy']*y**4 + s['cz']*z**4 + s['f']*x**3*y
            + s['g']*x*y*z**2)


def sheared(s, k0, k):
    z = k[..., 2]/k0
    return k[..., 0]/k0 - s['sx']*z, k[..., 1]/k0 - s['sy']*z, z


def band_energy(s, k0, k):
    return s['sign']*(hbar*k0)**2/(2*m_e)*reduced_energy(s, *sheared(s, k0, k))


def velocity(s, k0, k):
    x, y, z = sheared(s, k0, k)
    gx = 2*x + 4*s['cx']*x*x*x + 3*s['f']*x*x*y + s['g']*y*z*z
    gy = 2*s['a']*y + 4*s['cy']*y*y*y + s['f']*x*x*x + s['g']*x*z*z
    gz = 2*s['b']*z + 4*s['cz']*z*z*z + 2*s['g']*x*y*z
    gz = gz - s['sx']*gx - s['sy']*gy
    return s['sign']*hbar*k0/(2*m_e)*np.stack([gx, gy, gz], axis=-1)


def sphere_points(s, k0, n_polar, n_azimuth):
    """Surface points, density-of-states weights and carrier density."""
    mu, w_mu = np.polynomial.legendre.leggauss(n_polar)
    phi = 2*np.pi*np.arange(n_azimuth)/n_azimuth
    mu2, phi2 = np.meshgrid(mu, phi, indexing='ij')
    solid = np.repeat(w_mu[:, None]*2*np.pi/n_azimuth, n_azimuth, axis=1)
    x = np.sqrt(1-mu2**2)*np.cos(phi2)
    y = np.sqrt(1-mu2**2)*np.sin(phi2)
    quad = x**2 + s['a']*y**2 + s['b']*mu2**2
    quart = reduced_energy(s, x, y, mu2) - quad
    r = np.sqrt(2/(quad + np.sqrt(quad**2 + 4*quart)))
    k = k0*np.stack([r*(x+s['sx']*mu2), r*(y+s['sy']*mu2), r*mu2], axis=-1)
    slope = (hbar*k0)**2/(2*m_e)*(2*quad*r + 4*quart*r**3)
    weight = k0**3*r**2*solid/(4*np.pi**3*slope)
    density = k0**3*np.sum(solid*r**3/3)/(4*np.pi**3)
    return k.reshape(-1, 3), weight.ravel(), density


def build(k_hole, n_z=14, n_theta=33):
    """Orbit grid, rotation operator per tesla, and collision operator."""
    index = np.arange(n_theta)
    diff = index[:, None] - index[None, :]
    sine = np.sin(np.pi*diff/n_theta)
    np.fill_diagonal(sine, 1.0)
    derivative = 0.5*(-1.0)**np.abs(diff)/sine
    np.fill_diagonal(derivative, 0.0)
    theta = (2*np.pi*index/n_theta)[None, :]
    c, sn = np.cos(theta), np.sin(theta)
    u, w_u = np.polynomial.legendre.leggauss(n_z)
    ks, vs, ws, turns, masses = [], [], [], [], []
    for s, k0 in ((ELECTRON, K_ELECTRON), (HOLE, k_hole)):
        z_max = np.sqrt(2/(s['b'] + np.sqrt(s['b']**2 + 4*s['cz'])))
        z = (z_max*u)[:, None]
        quad = c**2 + s['a']*sn**2 + s['g']*z**2*c*sn
        quart = s['cx']*c**4 + s['cy']*sn**4 + s['f']*c**3*sn
        rest = 1 - s['b']*z**2 - s['cz']*z**4
        r = np.sqrt(2*rest/(quad + np.sqrt(quad**2 + 4*quart*rest)))
        x, y, zz = r*c, r*sn, z + 0*theta
        k = k0*np.stack([x+s['sx']*zz, y+s['sy']*zz, zz], axis=-1)
        v = velocity(s, k0, k)
        turn = e/hbar*(x*v[..., 0] + y*v[..., 1])/(k0*r**2)
        w = (k0*z_max*w_u[:, None]*2*np.pi/n_theta
             * e/(4*np.pi**3*hbar**2)/np.abs(turn))
        ks.append(k.reshape(-1, 3))
        vs.append(v.reshape(-1, 3))
        ws.append(w.ravel())
        turns.append(turn)
        masses.append(e/n_theta*np.sum(1/np.abs(turn), axis=1))
    k, v, w = np.concatenate(ks), np.concatenate(vs), np.concatenate(ws)
    turn = np.concatenate(turns)
    size = len(w)
    rotation = np.zeros((size, size))
    for orbit in range(len(turn)):
        part = slice(orbit*n_theta, (orbit+1)*n_theta)
        rotation[part, part] = turn[orbit][:, None]*derivative
    sheet = np.repeat([0, 1], n_z*n_theta)
    distance2 = np.sum((k[:, None, :] - k[None, :, :])**2, axis=2)
    kernel = 1 + 3*np.exp(-distance2/(2*Q_SCATTER**2))*(
        sheet[:, None] == sheet[None, :])
    out_rate = kernel @ w
    scale = w.sum()/(TAU*(w @ out_rate))
    collision = scale*(np.diag(out_rate) - kernel*w[None, :])
    # Fixes the arbitrary constant in the solution; currents do not see it.
    collision += np.outer(np.ones(size), w)/(w.sum()*TAU)
    orbits = np.kron(np.eye(len(turn)), np.ones((n_theta, 1)))
    return dict(k=k, v=v, w=w, rotation=rotation, collision=collision,
                orbits=orbits, masses=masses)


def conductivity(model, field, collision=None):
    C = model['collision'] if collision is None else collision
    response = np.linalg.solve(field*model['rotation'] + C, model['v'])
    return e**2*(model['v']*model['w'][:, None]).T @ response


def limits(model):
    """Coefficients from the orbit-averaged high-field solution."""
    k, vz, w = model['k'], model['v'][:, 2], model['w']
    P, weighted_C = model['orbits'], w[:, None]*model['collision']
    averaged_C = P.T @ weighted_C @ P
    W = hbar/e*np.column_stack([k[:, 1], -k[:, 0]])
    U = W - P @ np.linalg.solve(averaged_C, P.T @ weighted_C @ W)
    z_response = P @ np.linalg.solve(averaged_C, P.T @ (w*vz))
    szz = e**2*np.dot(w*vz, z_response)
    cross = e**2*U.T @ (w*vz)
    plane = e**2*U.T @ weighted_C @ U
    return plane, cross, szz, plane + np.outer(cross, cross)/szz


def limiting_tensor(lim, hall, field):
    plane, cross, szz, _ = lim
    s = np.zeros((3, 3))
    s[:2, :2] = plane/field**2 + hall/field*np.array([[0, 1], [-1, 0]])
    s[:2, 2], s[2, :2], s[2, 2] = -cross/field, cross/field, szz
    return s


def trajectory_conductivity(s, k0, field):
    """Constant collision time: integrate past motion in Cartesian k space."""
    k, w, _ = sphere_points(s, k0, 20, 40)
    start_velocity = velocity(s, k0, k)
    step = 0.05*m_e/(e*field)
    steps = int(np.ceil(15*TAU/step))
    half = np.exp(-step/(2*TAU))
    response = np.zeros_like(k)

    def backward_force(v):
        return e*field/hbar*np.stack([v[:, 1], -v[:, 0], 0*v[:, 0]], axis=1)

    for i in range(steps):
        v1 = velocity(s, k0, k)
        f1 = backward_force(v1)
        v2 = velocity(s, k0, k + step*f1/2)
        f2 = backward_force(v2)
        v3 = velocity(s, k0, k + step*f2/2)
        f3 = backward_force(v3)
        v4 = velocity(s, k0, k + step*f3)
        f4 = backward_force(v4)
        response += (np.exp(-i*step/TAU)*step/6
                     * (v1 + 2*half*(v2+v3) + half**2*v4))
        k = k + step/6*(f1 + 2*f2 + 2*f3 + f4)
    return e**2*(start_velocity*w[:, None]).T @ response


# Equal volumes are set by spherical quadrature, not by the orbit grid.
n_e = sphere_points(ELECTRON, K_ELECTRON, 60, 120)[2]
n_h_trial = sphere_points(HOLE, K_ELECTRON, 60, 120)[2]
K_HOLE = K_ELECTRON*(n_e/n_h_trial)**(1/3)
K_HOLE_SMALL = K_HOLE*0.8**(1/3)
n_h_small = sphere_points(HOLE, K_HOLE_SMALL, 60, 120)[2]
hall_small = -e*(n_e-n_h_small)
balanced, unbalanced = build(K_HOLE), build(K_HOLE_SMALL)
lim_b, lim_u = limits(balanced), limits(unbalanced)
M_b, M_u = lim_b[3], lim_u[3]

# Velocity against finite differences of the band energy.
probe = np.array([2.1e9, -1.7e9, 1.3e9])
for s, k0 in ((ELECTRON, K_ELECTRON), (HOLE, K_HOLE)):
    dk = 1e5
    numeric = np.array([(band_energy(s, k0, probe+dk*d)
                         - band_energy(s, k0, probe-dk*d))/(2*dk*hbar)
                        for d in np.eye(3)])
    assert np.allclose(numeric, velocity(s, k0, probe), rtol=1e-5, atol=1.0)

# Orbit-grid transport against trajectories in Cartesian k space.
B_path = 2.0
path = (trajectory_conductivity(ELECTRON, K_ELECTRON, B_path)
        + trajectory_conductivity(HOLE, K_HOLE, B_path))
grid = conductivity(balanced, B_path, np.eye(len(balanced['w']))/TAU)
path_error = np.max(np.abs(path-grid))/np.max(np.abs(grid))
assert path_error < 2e-4

# Exact finite-field rearrangement for the in-plane conductivity.
B_example = 10.0
R = hbar/(e*B_example)*np.column_stack([unbalanced['k'][:, 1],
                                      -unbalanced['k'][:, 0]])
C, w = unbalanced['collision'], unbalanced['w'][:, None]
CR = C @ R
GCR = np.linalg.solve(B_example*unbalanced['rotation'] + C, CR)
rearranged = e**2*((w*unbalanced['v'][:, :2]).T @ R
                   + (w*R).T @ CR - (w*CR).T @ GCR)
direct = conductivity(unbalanced, B_example)
identity_error = (np.max(np.abs(rearranged-direct[:2, :2]))
                  / np.max(np.abs(direct[:2, :2])))
assert identity_error < 1e-5

# Powers and coefficients in deliberately extreme mathematical test fields.
B_low, B_high = 5000.0, 10000.0
powers = []
for model, lim, hall in ((balanced, lim_b, 0.0),
                         (unbalanced, lim_u, hall_small)):
    low, high = conductivity(model, B_low), conductivity(model, B_high)
    power = np.log(np.abs(high/low))/np.log(B_high/B_low)
    expected = np.array([[-2, -1, -1], [-1, -2, -1], [-1, -1, 0]])
    if hall == 0.0:
        expected[0, 1] = expected[1, 0] = -2
    assert np.max(np.abs(power-expected)) < 0.02
    assert np.allclose(high/limiting_tensor(lim, hall, B_high), 1, atol=0.02)
    rho_low, rho_high = np.linalg.inv(low), np.linalg.inv(high)
    assert abs(rho_high[2, 2]/rho_low[2, 2]-1) < 2e-3
    assert np.min(np.linalg.eigvalsh(lim[3])) > 0
    powers.append(power)
    if hall == 0.0:
        target = np.linalg.inv(lim[3])
        error = np.max(np.abs(rho_high[:2, :2]/B_high**2-target))
        assert error/np.max(np.abs(target)) < 2e-3
    else:
        assert abs(rho_high[0, 0]*hall**2/lim[3][1, 1]-1) < 2e-3
        assert abs(rho_high[1, 1]*hall**2/lim[3][0, 0]-1) < 2e-3
        assert abs(-rho_high[0, 1]*hall/B_high-1) < 2e-3

# Crossover near compensation: one percent less hole volume.
k_near = K_HOLE*0.99**(1/3)
near = build(k_near)
hall_near = -e*(n_e-sphere_points(HOLE, k_near, 60, 120)[2])
M_near = limits(near)[3]
B_cross = np.sqrt(np.linalg.det(M_near))/abs(hall_near)
rho_cross = np.linalg.inv(conductivity(near, B_cross))[0, 0]
formula_cross = M_near[1, 1]*B_cross**2/(
    hall_near**2*B_cross**2 + np.linalg.det(M_near))
assert abs(rho_cross/formula_cross-1) < 0.03

# Grid convergence at the example field.
rho_example = np.linalg.inv(conductivity(balanced, B_example))
rho_coarse = np.linalg.inv(conductivity(build(K_HOLE, 10, 25), B_example))
grid_error = abs(rho_coarse[0, 0]/rho_example[0, 0]-1)
assert grid_error < 1e-3

# Scales and effects left out of the model.
all_masses = np.concatenate(balanced['masses'])
mean_mass = balanced['w'].sum()/np.sum(
    (balanced['orbits'].T @ balanced['w'])/all_masses)
omega = e*B_example/mean_mass
depth_e = (hbar*K_ELECTRON)**2/(2*m_e)
depth_h = (hbar*K_HOLE)**2/(2*m_e)
speed = np.sqrt(np.sum(balanced['w'][:, None]*balanced['v']**2)
                / balanced['w'].sum())
rho_zero = np.linalg.inv(conductivity(balanced, 0.0))
B_break = np.pi*m_e*GAP**2/(4*hbar*e*depth_e)
P_break = np.exp(-B_break/B_example)
thermal_x = 2*np.pi**2*k_B*TEMPERATURE/(hbar*omega)
oscillation = (np.sqrt(hbar*omega/(2*depth_e))*thermal_x/np.sinh(thermal_x)
               * np.exp(-np.pi/(omega*TAU)))
atom_density = 2/LATTICE**3
trace_imbalance = 1e-4*atom_density
B_trace = np.sqrt(np.linalg.det(M_b))/(e*trace_imbalance)
room_product = omega*TAU*rho_zero[0, 0]/RHO_ROOM
MICRO = 1e8              # ohm m to microohm cm

print(f"k scale, electron / hole: {K_ELECTRON*1e-9:.3f} / {K_HOLE*1e-9:.3f} nm^-1")
print(f"band depth, electron / hole: {depth_e/e:.3f} / {depth_h/e:.3f} eV")
print(f"collision time: {TAU*1e12:.1f} ps; scattering width: {Q_SCATTER*1e-9:.1f} nm^-1")
print(f"n_e = n_h, balanced: {n_e*1e-27:.4f} nm^-3")
print(f"n_h, unbalanced: {n_h_small*1e-27:.4f} nm^-3")
print(f"carriers of each kind per atom: {n_e/atom_density:.3f}")
for name, mass in zip(("electron", "hole"), balanced['masses']):
    print(f"{name} cyclotron mass range: {mass.min()/m_e:.3f} to {mass.max()/m_e:.3f} m_e")
print(f"mean omega_c tau at {B_example:.0f} T: {omega*TAU:.2f}")
print(f"test fields for powers: {B_low:.0f} and {B_high:.0f} T")
for name, power in zip(("balanced", "unbalanced"), powers):
    print(f"{name} powers of B, rows x y z:")
    for row in power:
        print("  " + "  ".join(f"{value:8.4f}" for value in row))
print("B (T); rho_xx balanced; rho_xx unbalanced (microohm cm)")
for field in (0.0, 1.0, 2.0, 5.0, 10.0, 20.0):
    rb = np.linalg.inv(conductivity(balanced, field))[0, 0]*MICRO
    ru = np.linalg.inv(conductivity(unbalanced, field))[0, 0]*MICRO
    print(f"  {field:4.0f}  {rb:.5g}  {ru:.5g}")
print(f"balanced limit B^2(M^-1)_xx at 10 T: {np.linalg.inv(M_b)[0,0]*B_example**2*MICRO:.5g} microohm cm")
print(f"unbalanced saturation rho_xx: {M_u[1,1]/hall_small**2*MICRO:.5g} microohm cm")
print(f"unbalanced saturation rho_yy: {M_u[0,0]/hall_small**2*MICRO:.5g} microohm cm")
print(f"unbalanced crossover field: {np.sqrt(np.linalg.det(M_u))/abs(hall_small):.3f} T")
print(f"1% imbalance: crossover {B_cross:.2f} T, direct/formula {rho_cross/formula_cross:.5f}")
print(f"trajectory-grid difference / largest element: {path_error:.1e}")
print(f"finite-field identity relative error: {identity_error:.1e}")
print(f"coarse-grid change of rho_xx at 10 T: {grid_error:.1e}")
print(f"rough breakdown gap: {GAP/e:.2f} eV; breakdown field: {B_break:.1f} T")
print(f"breakdown probability at 10 / 20 T: {P_break:.3f} / {np.exp(-B_break/20):.3f}")
print(f"breakdown jumps per collision time, 10 T: {P_break*omega*TAU/(2*np.pi):.3f}")
print(f"Landau spacing at 10 T: {hbar*omega/e*1e3:.3f} meV")
print(f"rough relative quantum oscillation at 4.2 K: {oscillation:.1e}")
print(f"thermal energy / electron depth at 4.2 K: {k_B*TEMPERATURE/depth_e:.1e}")
print(f"mean free path: {speed*TAU*1e6:.2f} um; path / 1 mm sample: {speed*TAU/SAMPLE:.4f}")
print(f"100 ppm one-electron impurities: imbalance {trace_imbalance*1e-27:.5f} nm^-3")
print(f"crossover field for that imbalance if M stayed fixed: {B_trace:.0f} T")
print(f"rough room-temperature resistivity: {RHO_ROOM*MICRO:.1f} microohm cm")
print(f"omega_c tau at room temperature, 10 T: {room_product:.4f}")
print("every check passed")
```

Running it gives:

```
k scale, electron / hole: 8.000 / 7.906 nm^-1
band depth, electron / hole: 2.438 / 2.381 eV
collision time: 10.0 ps; scattering width: 6.0 nm^-1
n_e = n_h, balanced: 14.3158 nm^-3
n_h, unbalanced: 11.4526 nm^-3
carriers of each kind per atom: 0.224
electron cyclotron mass range: 0.714 to 0.842 m_e
hole cyclotron mass range: 0.830 to 1.111 m_e
mean omega_c tau at 10 T: 21.45
test fields for powers: 5000 and 10000 T
balanced powers of B, rows x y z:
   -2.0000   -1.9998   -1.0000
   -2.0002   -2.0000   -1.0000
   -1.0000   -1.0000   -0.0000
unbalanced powers of B, rows x y z:
   -2.0000   -1.0000   -1.0000
   -1.0000   -2.0000   -1.0000
   -1.0000   -1.0000   -0.0000
B (T); rho_xx balanced; rho_xx unbalanced (microohm cm)
     0  0.0088532  0.0098359
     1  0.063534  0.064507
     2  0.22729  0.19229
     5  1.3735  0.53965
    10  5.467  0.73775
    20  21.841  0.81281
balanced limit B^2(M^-1)_xx at 10 T: 5.458 microohm cm
unbalanced saturation rho_xx: 0.8414 microohm cm
unbalanced saturation rho_yy: 0.77548 microohm cm
unbalanced crossover field: 3.705 T
1% imbalance: crossover 82.32 T, direct/formula 0.99930
trajectory-grid difference / largest element: 3.0e-07
finite-field identity relative error: 4.5e-10
coarse-grid change of rho_xx at 10 T: 2.5e-07
rough breakdown gap: 0.10 eV; breakdown field: 27.8 T
breakdown probability at 10 / 20 T: 0.062 / 0.249
breakdown jumps per collision time, 10 T: 0.211
Landau spacing at 10 T: 1.412 meV
rough relative quantum oscillation at 4.2 K: 9.4e-04
thermal energy / electron depth at 4.2 K: 1.5e-04
mean free path: 10.94 um; path / 1 mm sample: 0.0109
100 ppm one-electron impurities: imbalance 0.00640 nm^-3
crossover field for that imbalance if M stayed fixed: 1851 T
rough room-temperature resistivity: 5.0 microohm cm
omega_c tau at room temperature, 10 T: 0.0380
every check passed
```
